**Aliases of a coupling period sampled on whole atomic planes**

For plane spacing \(d\) and measured period \(\Lambda\), the possible positive spanning vectors are \(q=nG+q_0\) (\(n\ge0\)) and \(q=nG-q_0\) (\(n\ge1\)), with \(G=2\pi/d\) and \(q_0=2\pi/\Lambda\). The program fits amplitude and phase to sampled data at every trial \(q\) from 0.5 to 80 nm⁻¹ and asserts that the roots and their phases agree with these two families. For \(d=0.18\) nm and \(\Lambda=1.06\) nm it finds five values: 5.928, 28.979, 40.834, 63.886 and 75.741 nm⁻¹. It also integrates the coupling of a free-electron sphere for each alias and asserts that whole-plane sampling shows \(q_0\) within 0.01 nm⁻¹, while fine thickness steps reveal the vector near 29 nm⁻¹. The free-electron sphere diameter \(2k_F\) for an fcc crystal with one electron per atom is 27.283 nm⁻¹, and the program asserts that the alias near 29 nm⁻¹ is the nearest one. Further assertions cover the effects of period error, strain, thickness fluctuations, temperature and the \(1/D^2\) envelope, where \(D\) is the spacer thickness. The thermal factor applies to the free-electron sphere of the alias near 29 nm⁻¹ with the bare electron mass, and the envelope maxima are those of a cosine of zero phase at continuous \(D\), not on whole planes.

## Numerical check

```python
"""Aliasing of the oscillating exchange coupling between magnetic layers.

Result under test: if coupling is known only at thicknesses D = N*d (N whole
planes) and shows period L, the possible positive spanning vectors are
    q = n*G + q0  (n >= 0)   and   q = n*G - q0  (n >= 1),
with G = 2*pi/d and q0 = 2*pi/L.  Lengths in nm, wave vectors in rad/nm.
The first family keeps the phase of the cosine, the second reverses it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

d = 0.18            # plane spacing, nm
period = 1.06       # measured period, nm
q_limit = 80.0      # upper end of the enumeration, rad/nm
G = 2 * np.pi / d
q0 = 2 * np.pi / period
assert period > 2 * d

# Aliases from the derived formula: (q, n, sign)
aliases = [(n * G + s * q0, n, s) for n in range(6) for s in (1, -1)]
aliases = sorted(a for a in aliases if 0 < a[0] < q_limit)

# Independent enumeration: fit sampled data with every trial q
phase = 0.70
D_data = d * np.arange(1, 41)
data = np.cos(2 * np.pi * D_data / period + phase)


def fit_wave(q):
    """Best amplitude and phase at trial q: relative misfit, fitted phase."""
    columns = np.column_stack((np.cos(q * D_data), np.sin(q * D_data)))
    c = np.linalg.lstsq(columns, data, rcond=None)[0]
    misfit = np.linalg.norm(columns @ c - data) / np.linalg.norm(data)
    return misfit, np.arctan2(-c[1], c[0])


trial = np.arange(0.5, q_limit, 0.01)
misfits = np.array([fit_wave(q)[0] for q in trial])
roots = []
for i in range(1, len(trial) - 1):
    if misfits[i] < 0.1 and misfits[i] <= misfits[i - 1] \
            and misfits[i] < misfits[i + 1]:
        best = minimize_scalar(lambda q: fit_wave(q)[0] ** 2,
                               bounds=(trial[i - 1], trial[i + 1]),
                               method="bounded", options={"xatol": 1e-9})
        roots.append(best.x)
assert len(roots) == len(aliases)
fitted_phases = []
for root, (q, n, sign) in zip(roots, aliases):
    assert abs(root - q) < 1e-5
    fitted_phases.append(fit_wave(root)[1])
    assert abs(fitted_phases[-1] - sign * phase) < 1e-4

# Coupling of a free-electron spacer by quadrature over the Fermi sphere
nodes, weights = np.polynomial.legendre.leggauss(1200)


def sphere_coupling(q_span, D):
    """Integral of (kF^2-k^2)*2k*sin(2kD) over 0..kF, with kF = q_span/2."""
    kF = q_span / 2
    k = kF * (1 + nodes) / 2
    w = weights * kF / 2
    return np.sin(2 * np.outer(D, k)) @ (w * (kF**2 - k**2) * 2 * k)


def dominant_q(q_span, D, q_grid):
    """Strongest wave vector in D^2 times the coupling (Hann window)."""
    signal = D**2 * sphere_coupling(q_span, D) * np.hanning(len(D))
    power = np.abs(np.exp(-1j * np.outer(q_grid, D)) @ signal)
    return q_grid[np.argmax(power)]


D_planes = d * np.arange(30, 151)
D_fine = np.arange(5.4, 27.0, 0.03)
grid_planes = np.arange(0.5, np.pi / d - 0.05, 0.002)
grid_fine = np.arange(0.5, q_limit, 0.01)
seen = []
for q, n, sign in aliases:
    seen.append(dominant_q(q, D_planes, grid_planes))
    assert abs(seen[-1] - q0) < 0.01   # next order in 1/D shifts the peak

q_belly = G - q0
seen_fine = dominant_q(q_belly, D_fine, grid_fine)
assert abs(seen_fine - q_belly) < 0.02
scaled = D_fine**2 * sphere_coupling(q_belly, D_fine) / (q_belly / 2)**2
asymptotic_error = np.max(np.abs(scaled + np.sin(q_belly * D_fine)))
assert asymptotic_error < 0.03         # next term is 3/(q*D), about 0.02

# Free-electron estimate: fcc crystal, a = 2d, one electron per atom
a = 2 * d
q_free = 2 * (12 * np.pi**2) ** (1 / 3) / a
q_free_folded = abs(q_free - G * round(q_free / G))
assert abs(dominant_q(q_free, D_planes, grid_planes) - q_free_folded) < 0.01
nearest = min((al[0] for al in aliases), key=lambda q: abs(q - q_free))
assert abs(nearest - q_belly) < 1e-9
period_free = 2 * np.pi / q_free_folded

# Input errors
d_period = 0.05
dq_period = 2 * np.pi * d_period / period**2
direct = (2 * np.pi / (period - d_period)
          - 2 * np.pi / (period + d_period)) / 2
assert abs(direct - dq_period) < 0.01 * dq_period
strain = 0.01
dq_strain = (2 * np.pi / (d * (1 + strain)) - q0) - q_belly
assert abs(dq_strain + G * strain) < 0.02 * G * strain

# Thickness fluctuations: whole-plane steps, rms width of one plane
steps = np.arange(-12, 13)
prob = np.exp(-steps**2 / 2.0)
prob /= prob.sum()
rough_factor = np.sum(prob * np.cos(q_belly * steps * d))
rough_formula = np.exp(-(q0 * d) ** 2 / 2)
rough_naive = np.exp(-(q_belly * d) ** 2 / 2)
assert abs(rough_factor - rough_formula) < 1e-5

# Temperature: average of the phase over the Fermi edge
T = 300.0
D_typ = 2 * period
velocity = const.hbar * (q_belly / 2 * 1e9) / const.m_e
slope = 2 * D_typ * 1e-9 * const.k * T / (const.hbar * velocity)
thermal = quad(lambda u: np.cos(slope * u) / (4 * np.cosh(u / 2) ** 2),
               -40, 40, limit=200)[0]
x = np.pi * slope
assert abs(thermal - x / np.sinh(x)) < 1e-7

# Envelope 1/D^2: distance between the first two maxima near L and 2L
maxima = [minimize_scalar(lambda D: -np.cos(q0 * D) / D**2,
                          bounds=((m - 0.2) * period, (m + 0.2) * period),
                          method="bounded", options={"xatol": 1e-9}).x
          for m in (1, 2)]
spacing = maxima[1] - maxima[0]
assert abs(spacing - period - period / (4 * np.pi**2)) < 0.002
dq_envelope = q0 - 2 * np.pi / spacing

print(f"plane spacing d = {d:.2f} nm")
print(f"measured period = {period:.2f} nm = {period / d:.3f} planes")
print(f"shortest period visible on planes, 2d = {2 * d:.2f} nm")
print(f"G = 2 pi/d = {G:.3f} nm^-1; half of G = {G / 2:.3f} nm^-1")
print(f"q0 = 2 pi/period = {q0:.3f} nm^-1")
print(f"phase put into the sampled data = {phase:.2f} rad")
print(f"aliases below {q_limit:.0f} nm^-1: {len(roots)} found by the scan")
for (q, n, s), root, ph, qs in zip(aliases, roots, fitted_phases, seen):
    print(f" n={n} sign={s:+d}: q = {q:.3f}, scan {root:.3f} nm^-1,"
          f" own wavelength {2 * np.pi / q:.4f} nm,")
    print(f"   fitted phase {ph:+.2f} rad, sphere model on planes"
          f" shows {qs:.3f} nm^-1")
print(f"2G minus the alias near 29 = {2 * G - q_belly:.3f} nm^-1")
print(f"continuous thickness would show {seen_fine:.2f} nm^-1")
print(f"largest error of asymptotic law, D >= 5.4 nm: {asymptotic_error:.4f}")
print(f"free-electron fcc: a = {a:.2f} nm, 2kF = {q_free:.3f} nm^-1")
print(f"free-electron folded vector = {q_free_folded:.3f} nm^-1")
print(f"free-electron folded period = {period_free:.3f} nm")
print(f"nearest alias / free-electron 2kF = {q_belly / q_free:.4f}")
print(f"folded period / measured period = {period_free / period:.3f}")
print(f"period error {d_period:.2f} nm shifts q by {dq_period:.3f} nm^-1")
print(f"spacing +{100 * strain:.0f} % shifts alias near 29 by"
      f" {dq_strain:.3f} nm^-1")
print(f"roughness 1 plane rms: amplitude factor {rough_factor:.3f}")
print(f"same factor if q were not folded: {rough_naive:.1e}")
print(f"free-electron velocity used = {velocity:.3e} m/s")
print(f"thermal factor at {T:.0f} K, D = {D_typ:.2f} nm: {thermal:.4f}")
print(f"first two maxima with 1/D^2 envelope: {maxima[0]:.3f},"
      f" {maxima[1]:.3f} nm")
print(f"their distance = {spacing:.3f} nm; error in q0 if taken as period"
      f" = {dq_envelope:.3f} nm^-1")
print("finished without a failed check")
```

It prints:

```
plane spacing d = 0.18 nm
measured period = 1.06 nm = 5.889 planes
shortest period visible on planes, 2d = 0.36 nm
G = 2 pi/d = 34.907 nm^-1; half of G = 17.453 nm^-1
q0 = 2 pi/period = 5.928 nm^-1
phase put into the sampled data = 0.70 rad
aliases below 80 nm^-1: 5 found by the scan
 n=0 sign=+1: q = 5.928, scan 5.928 nm^-1, own wavelength 1.0600 nm,
   fitted phase +0.70 rad, sphere model on planes shows 5.926 nm^-1
 n=1 sign=-1: q = 28.979, scan 28.979 nm^-1, own wavelength 0.2168 nm,
   fitted phase -0.70 rad, sphere model on planes shows 5.928 nm^-1
 n=1 sign=+1: q = 40.834, scan 40.834 nm^-1, own wavelength 0.1539 nm,
   fitted phase +0.70 rad, sphere model on planes shows 5.928 nm^-1
 n=2 sign=-1: q = 63.886, scan 63.886 nm^-1, own wavelength 0.0984 nm,
   fitted phase -0.70 rad, sphere model on planes shows 5.928 nm^-1
 n=2 sign=+1: q = 75.741, scan 75.741 nm^-1, own wavelength 0.0830 nm,
   fitted phase +0.70 rad, sphere model on planes shows 5.928 nm^-1
2G minus the alias near 29 = 40.834 nm^-1
continuous thickness would show 28.98 nm^-1
largest error of asymptotic law, D >= 5.4 nm: 0.0183
free-electron fcc: a = 0.36 nm, 2kF = 27.283 nm^-1
free-electron folded vector = 7.624 nm^-1
free-electron folded period = 0.824 nm
nearest alias / free-electron 2kF = 1.0622
folded period / measured period = 0.777
period error 0.05 nm shifts q by 0.280 nm^-1
spacing +1 % shifts alias near 29 by -0.346 nm^-1
roughness 1 plane rms: amplitude factor 0.566
same factor if q were not folded: 1.2e-06
free-electron velocity used = 1.677e+06 m/s
thermal factor at 300 K, D = 2.12 nm: 0.9840
first two maxima with 1/D^2 envelope: 1.005, 2.093 nm
their distance = 1.088 nm; error in q0 if taken as period = 0.151 nm^-1
finished without a failed check
```
